# Emission Cross Section and Pump Threshold of Three- and Four-Level Lasers: test program

```python
"""
Result under test: the stimulated emission cross section
    sigma(nu) = lambda^2 A g(nu) / (8 pi n^2)
and the threshold inversion and pump rates of three- and four-level lasers.
lambda: vacuum wavelength; A: spontaneous rate on the laser line;
g: normalized line shape (s); n: refractive index; tau: upper-level lifetime;
N: density of active centres; inversion = N_upper - N_lower;
R: net pump excitations per volume and time; W: pump rate per centre.
Assumed: equal degeneracies, orientation average, no dispersion.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import c, h, hbar, epsilon_0, pi
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------- model parameters ----------------
lam, n_index, width = 1000e-9, 1.5, 200e9
tau, A_line, N_tot = 1e-3, 500.0, 1e25
length, area = 0.10, 1e-6
mirror1, mirror2, alpha = 1.00, 0.90, 0.2
lam_pump = 800e-9
tau_lower = 0.4e-3
nu0 = c / lam


def lorentz(detuning):
    """Line shape normalized over frequency; width is the full width."""
    return (width / (2 * pi)) / (detuning**2 + (width / 2)**2)


def cross_section(A, detuning=0.0):
    wavelength = c / (nu0 + detuning)
    return wavelength**2 * A * lorentz(detuning) / (8 * pi * n_index**2)


def inversion_threshold(sig, r1, r2, loss, rod):
    return (loss - np.log(r1 * r2) / (2 * rod)) / sig


# ---------------- mode count and spontaneous rate ----------------
area_g = quad(lambda x: lorentz(x * width) * width, -np.inf, np.inf)[0]
assert abs(area_g - 1) < 1e-7

# Periodic box with side chosen so that the line sits at lattice radius r0.
r0, r_in, r_out = 40.0, 30.0, 50.0
m = np.arange(-51, 52)
mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
r2_all = (mx**2 + my**2 + mz**2).astype(float)
shell = (r2_all >= r_in**2) & (r2_all < r_out**2)
r2_shell = r2_all[shell]
sin2 = 1 - mz[shell]**2 / r2_shell
weight = r0**2 / r2_shell          # refers each mode to radius r0
box = r0 * lam / n_index
dnu_dr = c / (n_index * box)
modes_counted = 2 * weight.sum() / (r_out - r_in) / box**3 / dnu_dr
modes_formula = 8 * pi * n_index**3 * nu0**2 / c**3
# Finite lattice: the count fluctuates at the shell surfaces.
assert abs(modes_counted / modes_formula - 1) < 5e-3

# Golden rule: sum of squared couplings of a dipole along z to the box modes.
dipole = 1e-32
omega0 = 2 * pi * nu0
coupling2 = omega0 * dipole**2 / (2 * epsilon_0 * n_index**2 * hbar * box**3)
dipole_sum = (weight * sin2).sum() / (r_out - r_in)
A_dipole = 2 * pi * coupling2 * dipole_sum / (2 * pi * dnu_dr)

# ---------------- stimulated rate from a driven density matrix ----------------
gamma = pi * width                 # coherence decay rate of this line
rabi_max = 1e-3                    # dipole * field / hbar, in units of gamma
field = rabi_max * gamma * hbar / dipole


def upper_loss_rate(rabi, delta):
    """Loss rate of the upper level after the transient, units of gamma."""
    H = np.array([[0, rabi / 2], [rabi / 2, delta]], dtype=complex)
    one = np.eye(2)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    L = L - np.diag([0, 1, 1, 0])
    start = np.array([0, 0, 0, 1], dtype=complex)
    early = expm(20 * L) @ start
    late = expm(40 * L) @ start
    return (early[3] - late[3]).real / 20


def sigma_from_dynamics(detuning):
    cosines, weights = np.polynomial.legendre.leggauss(8)
    delta = 2 * pi * detuning / gamma
    rates = [upper_loss_rate(rabi_max * x, delta) for x in cosines]
    rate = gamma * np.dot(weights, rates) / 2
    intensity = n_index * c * epsilon_0 * field**2 / 2
    return rate * h * (nu0 + detuning) / intensity


ratios = []
for detuning in (0.0, width / 2):
    ratio = sigma_from_dynamics(detuning) / cross_section(A_dipole, detuning)
    ratios.append(ratio)
    # Lattice count and the finite ratio of width to frequency limit this.
    assert abs(ratio - 1) < 7e-3

# ---------------- threshold inversion from a traced round trip ----------------
sigma = cross_section(A_line)


def traced_threshold(r1, r2, loss, rod):
    def log_round_trip(inv):
        beam = 1.0
        for mirror in (r2, r1):
            run = solve_ivp(lambda z, y: (sigma * inv - loss) * y,
                            (0, rod), [beam], rtol=1e-9, atol=1e-12)
            beam = run.y[0, -1] * mirror
        return np.log(beam)
    return brentq(log_round_trip, 0, 1e24, xtol=1e12)


for case in ((mirror1, mirror2, alpha, length), (0.95, 0.80, 0.5, 0.07)):
    assert abs(traced_threshold(*case) /
               inversion_threshold(sigma, *case) - 1) < 1e-6

inv_th = inversion_threshold(sigma, mirror1, mirror2, alpha, length)
inv_traced = traced_threshold(mirror1, mirror2, alpha, length)
gain_th = sigma * inv_th
mirror_loss = -np.log(mirror1 * mirror2) / (2 * length)

# ---------------- pump thresholds ----------------
R4 = inv_th / tau
W4 = inv_th / (tau * (N_tot - inv_th))
R3 = (N_tot + inv_th) / (2 * tau)
W3 = (N_tot + inv_th) / (tau * (N_tot - inv_th))
R4_slow = inv_th / (tau * (1 - A_line * tau_lower))
fast = 1e8


def steady_state(size, rates):
    """Population fractions for a dictionary {(from, to): rate}."""
    M = np.zeros((size, size))
    for (i, j), k in rates.items():
        M[j, i] += k
        M[i, i] -= k
    M[0, :] = 1.0
    return np.linalg.solve(M, np.eye(size)[0])


def four_level(W, drain):
    p = steady_state(4, {(0, 3): W, (3, 0): W, (3, 2): fast,
                         (2, 1): A_line, (2, 0): 1 / tau - A_line,
                         (1, 0): drain})
    return p[2] - p[1], W * (p[0] - p[3]) * N_tot


def three_level(W):
    # order: ground (lower laser level), upper laser level, pump level
    p = steady_state(3, {(0, 2): W, (2, 0): W, (2, 1): fast,
                         (1, 0): 1 / tau})
    return p[1] - p[0], W * (p[0] - p[2]) * N_tot


def pump_threshold(model, low, high):
    x = brentq(lambda s: model(np.exp(s))[0] - inv_th / N_tot,
               np.log(low), np.log(high))
    return np.exp(x), model(np.exp(x))[1]


W4_num, R4_num = pump_threshold(lambda W: four_level(W, fast), 1e-2, 1e3)
W3_num, R3_num = pump_threshold(three_level, 1.0, 1e5)
_, R4_slow_num = pump_threshold(
    lambda W: four_level(W, 1 / tau_lower), 1e-2, 1e3)
# Finite relaxation rates leave corrections of order 1e-5.
for numeric, formula in ((W4_num, W4), (R4_num, R4), (W3_num, W3),
                         (R3_num, R3), (R4_slow_num, R4_slow)):
    assert abs(numeric / formula - 1) < 1e-4

# Lower level emptying more slowly than the line fills it: no steady inversion.
tau_blocked = 2.5e-3
best_blocked = max(four_level(W, 1 / tau_blocked)[0]
                   for W in np.logspace(-2, 6, 60))
assert best_blocked < 0

# Doubled total loss, found again from the full rate matrices.
inv_saved = inv_th
inv_th = 2 * inv_saved
_, R4_double = pump_threshold(lambda W: four_level(W, fast), 1e-2, 1e3)
_, R3_double = pump_threshold(three_level, 1.0, 1e5)
inv_th = inv_saved
assert abs(R4_double / R4 - 2) < 1e-3
assert abs(R3_double / R3 - 1) < 0.01

photon = h * c / lam_pump
volume = area * length
P4, P3 = R4 * photon, R3 * photon

# ---------------- printed results ----------------
print(f"Laser wavelength: {lam*1e9:.0f} nm")
print(f"Refractive index: {n_index:.2f}")
print(f"Line full width: {width/1e9:.0f} GHz")
print(f"Upper-level lifetime tau: {tau*1e3:.2f} ms")
print(f"Spontaneous rate A on laser line: {A_line:.0f} s^-1")
print(f"Density of centres N: {N_tot*1e-6:.3e} cm^-3")
print(f"Rod length: {length*100:.1f} cm")
print(f"Rod cross section: {area*1e6:.2f} mm^2")
print(f"Rod volume: {volume*1e6:.3f} cm^3")
print(f"Mirror reflectances: {mirror1:.2f} and {mirror2:.2f}")
print(f"Internal loss alpha: {alpha/100:.4f} cm^-1")
print(f"Pump wavelength: {lam_pump*1e9:.0f} nm")
print(f"Resonator mode spacing: {c/(2*n_index*length)/1e9:.3f} GHz")
print(f"Peak line shape g(nu0): {lorentz(0.0):.4e} s")
print(f"Peak cross section sigma: {sigma*1e4:.4e} cm^2")
print(f"Peak cross section sigma: {sigma:.4e} m^2")
print(f"Sigma at half width off centre: "
      f"{cross_section(A_line, width/2)*1e4:.4e} cm^2")
print(f"Mode density, counted/formula: {modes_counted/modes_formula:.5f}")
print(f"Sigma, dynamics/formula, line centre: {ratios[0]:.5f}")
print(f"Sigma, dynamics/formula, half width off: {ratios[1]:.5f}")
print(f"Mirror loss per length: {mirror_loss/100:.5f} cm^-1")
print(f"Threshold gain coefficient: {gain_th/100:.5f} cm^-1")
print(f"Threshold inversion, formula: {inv_th*1e-6:.4e} cm^-3")
print(f"Threshold inversion, traced beam: {inv_traced*1e-6:.4e} cm^-3")
print(f"Threshold inversion / N: {100*inv_th/N_tot:.4f} %")
print(f"Unpumped three-level absorption: {sigma*N_tot/100:.4f} cm^-1")
print(f"Four-level W, formula: {W4:.4f} s^-1")
print(f"Four-level W, rate matrix: {W4_num:.4f} s^-1")
print(f"Three-level W, formula: {W3:.2f} s^-1")
print(f"Three-level W, rate matrix: {W3_num:.2f} s^-1")
print(f"Four-level R: {R4*1e-6:.4e} cm^-3 s^-1")
print(f"Three-level R: {R3*1e-6:.4e} cm^-3 s^-1")
print(f"Ratio R3/R4: {R3/R4:.1f}")
print(f"Pump photon energy: {photon:.4e} J")
print(f"Four-level absorbed power density: {P4*1e-6:.3f} W/cm^3")
print(f"Three-level absorbed power density: {P3*1e-6:.1f} W/cm^3")
print(f"Four-level absorbed power in rod: {P4*volume:.4f} W")
print(f"Three-level absorbed power in rod: {P3*volume:.2f} W")
print(f"Doubled total loss, factor on R4: {R4_double/R4:.4f}")
print(f"Doubled total loss, factor on R3: {R3_double/R3:.4f}")
print(f"Slow lower level, lifetime: {tau_lower*1e3:.2f} ms")
print(f"Slow lower level, A*tau1: {A_line*tau_lower:.3f}")
print(f"Slow lower level, R4: {R4_slow*1e-6:.4e} cm^-3 s^-1")
print(f"Slow lower level, factor on R4: {R4_slow_num/R4:.4f}")
print(f"Blocked lower level, lifetime: {tau_blocked*1e3:.2f} ms")
print(f"Blocked lower level, A*tau1: {A_line*tau_blocked:.3f}")
print(f"Blocked case, largest inversion/N in scan: {best_blocked:.3e}")
print("ALL CHECKS PASSED")
```

Output:

```
Laser wavelength: 1000 nm
Refractive index: 1.50
Line full width: 200 GHz
Upper-level lifetime tau: 1.00 ms
Spontaneous rate A on laser line: 500 s^-1
Density of centres N: 1.000e+19 cm^-3
Rod length: 10.0 cm
Rod cross section: 1.00 mm^2
Rod volume: 0.100 cm^3
Mirror reflectances: 1.00 and 0.90
Internal loss alpha: 0.0020 cm^-1
Pump wavelength: 800 nm
Resonator mode spacing: 0.999 GHz
Peak line shape g(nu0): 3.1831e-12 s
Peak cross section sigma: 2.8145e-19 cm^2
Peak cross section sigma: 2.8145e-23 m^2
Sigma at half width off centre: 1.4063e-19 cm^2
Mode density, counted/formula: 1.00003
Sigma, dynamics/formula, line centre: 0.99995
Sigma, dynamics/formula, half width off: 1.00096
Mirror loss per length: 0.00527 cm^-1
Threshold gain coefficient: 0.00727 cm^-1
Threshold inversion, formula: 2.5824e+16 cm^-3
Threshold inversion, traced beam: 2.5824e+16 cm^-3
Threshold inversion / N: 0.2582 %
Unpumped three-level absorption: 2.8145 cm^-1
Four-level W, formula: 2.5891 s^-1
Four-level W, rate matrix: 2.5891 s^-1
Three-level W, formula: 1005.18 s^-1
Three-level W, rate matrix: 1005.19 s^-1
Four-level R: 2.5824e+19 cm^-3 s^-1
Three-level R: 5.0129e+21 cm^-3 s^-1
Ratio R3/R4: 194.1
Pump photon energy: 2.4831e-19 J
Four-level absorbed power density: 6.412 W/cm^3
Three-level absorbed power density: 1244.7 W/cm^3
Four-level absorbed power in rod: 0.6412 W
Three-level absorbed power in rod: 124.47 W
Doubled total loss, factor on R4: 2.0000
Doubled total loss, factor on R3: 1.0026
Slow lower level, lifetime: 0.40 ms
Slow lower level, A*tau1: 0.200
Slow lower level, R4: 3.2280e+19 cm^-3 s^-1
Slow lower level, factor on R4: 1.2500
Blocked lower level, lifetime: 2.50 ms
Blocked lower level, A*tau1: 1.250
Blocked case, largest inversion/N in scan: -2.500e-06
ALL CHECKS PASSED
```
